# When nucleation at a nanowire droplet's triple line has the lower barrier, part 2

A vertical nanowire of circular cross-section, radius $R$, has a flat top covered by a liquid droplet. The triple line, where solid, liquid and vapour meet, coincides with the top edge. The contact angle $\beta$, measured through the liquid from the top plane, satisfies $90^\circ\le\beta<180^\circ$. The wire grows by layers of height $h$, each starting as a flat nucleus with vertical walls.

The energies per unit area are $\gamma_{LV}$ for the liquid surface, and $\gamma_{SL}>0$ and $\gamma_{SV}$ for a nucleus wall against liquid and vapour. In the example they are in J/m², with lengths in nm and other energies in eV.

The claim is that a nucleus at the triple line has a lower barrier than an inner one, surrounded by liquid, if and only if

$$
\gamma_{SV}<\gamma_{SL}+\gamma_{LV}\sin\beta .
$$

This is meant to first order in $h$, with a direction-independent edge energy, equal supersaturation at both sites, and a wire wide enough for the inner critical nucleus.

When the triple line is lifted by $\zeta$, the liquid surface area changes by

$$
\delta A_{LV}=\frac{2\sin\beta}{R}\,\delta V-\sin\beta\oint\zeta\,dl ,
$$

where $dl$ is length along the triple line and $\delta V$ is the change in total volume of liquid plus nucleus. This is the liquid-area law. Its volume term adds the energy $(2\gamma_{LV}\sin\beta/R)\,\delta V$, equal at both sites for the same amount of solid. The lift term gives the saved liquid surface in $\Gamma$ below.

Sliding the whole triple line down the sidewall by $d$, with the solid and the liquid volume unchanged and the sidewall energies equal to those of the nucleus wall, costs

$$
\Delta F=2\pi Rd\left(\gamma_{SL}-\gamma_{SV}+\gamma_{LV}\sin\beta\right).
$$

Beyond first order, the liquid surface bends at the ends of a lifted stretch of length $s$. With the ends smoothed over a width $w$, the small-slope estimate, for distances much smaller than $R$, is

$$
E=\frac{\gamma_{LV}(h\cos\beta)^2}{2\pi}\,\ln\!\left(1+\frac{s^2}{w^2}\right).
$$

## The nucleation barrier at the two sites

The symbols carried over are these. The wire has radius $R$, the droplet meets its top at the contact angle $\beta$, and a layer has height $h$. A nucleus wall costs $\gamma_{SL}$ per area against the liquid, and $\Gamma=\gamma_{SV}-\gamma_{LV}\sin\beta$ on the triple line, where the saved liquid surface is included. Define the corresponding energies per length of outline,

$$
\lambda=h\gamma_{SL},\qquad \Lambda=h\Gamma,\qquad q=\frac{\Lambda}{\lambda}.
$$

The inequality to be proved decisive is $\Lambda<\lambda$, or $q<1$. Let $D>0$ be the energy gained per area of new layer when material passes from the supersaturated liquid to the solid. A nucleus of area $A$, with outline $L$ in the liquid and $s$ on the triple line, has the formation energy

$$
G=\lambda L+\Lambda s-DA .
$$

An inner disc of radius $r$ has $G_{\rm in}(r)=2\pi\lambda r-\pi Dr^2$. Its derivative $2\pi(\lambda-Dr)$ vanishes at the critical radius, and the maximum is the inner barrier:

$$
r^*=\frac{\lambda}{D},\qquad G_{\rm in}^*=\frac{\pi\lambda^2}{D}.
$$

It is assumed that $r^*<R$. In general, a layer forms through a continuous sequence of shapes from no nucleus to the full layer. The barrier is the lowest value that the maximum of $G$ along such a path can take.

Suppose first that $\Lambda\ge\lambda$. The area grows from $0$ to $\pi R^2$ along any path, so at some point it equals $\pi r^{*2}$. There the complete outline $L+s$ is at least $2\pi r^*$, by the isoperimetric inequality, and

$$
G\ge\lambda(L+s)-D\pi r^{*2}\ge2\pi\lambda r^*-\pi Dr^{*2}=G_{\rm in}^* .
$$

No use of the triple line can lower the barrier, whatever the shape of the nucleus.

Suppose next that $\Lambda<\lambda$. A path with a lower maximum can be constructed. Push a disc of radius $r<R$ slightly through the edge of the wire and cut off the part outside. Let the cut have chord $c=\varepsilon r$, with a small fixed $\varepsilon$. The disc loses an arc at least as long as $c$. It gains a contact length $s$ that exceeds $c$ by a term of order $\varepsilon^3r$, and it loses an area of order $\varepsilon^3r^2$. The change in energy therefore obeys

$$
\Delta G\le-(\lambda-\Lambda)\,\varepsilon r+C\varepsilon^3r\left(|\Lambda|+Dr\right),
$$

where $C$ is a fixed number. For small enough $\varepsilon$ this is negative for all radii up to some $r_1$ chosen between $r^*$ and $R$. Let the cut disc grow from zero to $r_1$. Near $r^*$ its energy lies below $G_{\rm in}^*$ by a finite amount, and elsewhere $G_{\rm in}(r)$ itself is below $G_{\rm in}^*$. At $r_1$, draw the disc back from the edge. During this step its energy does not exceed $G_{\rm in}(r_1)<G_{\rm in}^*$. Then let the free disc grow to the full layer, which lowers its energy because $r>r^*$. When its outline finally reaches the triple line, $\lambda$ is replaced by the smaller $\Lambda$. The maximum along this path is below $G_{\rm in}^*$, and the equivalence is proved.

A numerical test looked at both sides of the threshold on a wire of ten nucleus radii. At the fixed area of the critical disc, the best touching shape had an edge energy $0.0108\,\lambda r^*$ below that of the free disc for $q=0.97$. For $q=1.03$ all the touching shapes examined cost more than the free disc. The smallest excess, $0.0029\,\lambda r^*$, belongs to the shortest contact examined, and the excess goes to zero with the contact length.

The size of the reduction follows when $r^*\ll R$, so that the edge of the wire is nearly straight on the scale of the nucleus. For a given contact length and area, the shortest inner outline is a circular arc. The nucleus is then a circular segment of radius $r$, with

$$
L=2r\theta,\qquad s=2r\sin\theta,\qquad A=r^2(\theta-\sin\theta\cos\theta),
$$

where $\theta$ is the angle inside the nucleus between the arc and the edge of the wire. The value $\theta=\pi$ is a full disc that touches the edge at a point, and $\theta=\pi/2$ is a half disc. At fixed area, the edge energy is proportional to

$$
\epsilon(\theta)=\frac{\lambda\theta+\Lambda\sin\theta}{\sqrt{\theta-\sin\theta\cos\theta}} .
$$

The derivative of $\theta-\sin\theta\cos\theta$ is $2\sin^2\theta$, so

$$
\frac{\epsilon'}{\epsilon}=\frac{\lambda+\Lambda\cos\theta}{\lambda\theta+\Lambda\sin\theta}
-\frac{\sin^2\theta}{\theta-\sin\theta\cos\theta}.
$$

Over the common denominator the numerator is

$$
(\lambda+\Lambda\cos\theta)(\theta-\sin\theta\cos\theta)-\sin^2\theta\,(\lambda\theta+\Lambda\sin\theta).
$$

Its terms in $\lambda$ are $\lambda(\theta\cos^2\theta-\sin\theta\cos\theta)$. Its terms in $\Lambda$ are $\Lambda(\theta\cos\theta-\sin\theta\cos^2\theta-\sin^3\theta)=\Lambda(\theta\cos\theta-\sin\theta)$. Together they factor into

$$
(\lambda\cos\theta+\Lambda)(\theta\cos\theta-\sin\theta).
$$

The second factor is zero at $\theta=0$ and has the derivative $-\theta\sin\theta$, so it is negative for $0<\theta\le\pi$. For $|\Lambda|<\lambda$ the denominators are positive, since $\theta>\sin\theta$. Hence $\epsilon$ falls while $\lambda\cos\theta+\Lambda>0$ and rises afterwards, and its minimum lies at

$$
\cos\theta=-\frac{\Lambda}{\lambda}=-q .
$$

This is Young's condition within the plane of the layer. With it, $\lambda\theta+\Lambda\sin\theta=\lambda(\theta-\sin\theta\cos\theta)$, and

$$
G=(\theta-\sin\theta\cos\theta)\,(2\lambda r-Dr^2).
$$

The maximum over $r$ is again at $r^*=\lambda/D$. Dividing by the inner barrier gives

$$
\frac{G_{\rm line}^*}{G_{\rm in}^*}=\frac{\theta-\sin\theta\cos\theta}{\pi}\equiv\phi(q).
$$

In a test for $q=-0.3$, $0.2$ and $0.8$, free polygonal outlines were minimised without assuming an arc or an angle. Their barrier ratios lay above $\phi$ by at most $2.9\times10^{-4}$ of its value.

For $q=0$ the nucleus is a half disc and the barrier is halved. As $q\to-1$ the barrier vanishes, and for $q\le-1$ the model has no barrier at the edge. Near the threshold the gain sets in slowly. From $\sin\theta\,d\theta=dq$ one has $d\phi/dq=(2/\pi)\sqrt{1-q^2}$, and with $1-q^2\approx2(1-q)$ integration down from $q=1$ gives

$$
1-\phi\approx\frac{4\sqrt2}{3\pi}(1-q)^{3/2}.
$$

For an isotropic edge energy, a small margin in the inequality therefore produces a very small reduction of the barrier. For a faceted nucleus of fixed shape, such as the triangle treated below, the reduction is instead linear in $1-q$.

For an example, take rough values in the regime of gold-catalysed GaAs nanowires: $R=20$ nm, $T=850$ K, $\beta=115^\circ$, $\gamma_{SV}=1.0$, $\gamma_{SL}=0.5$ and $\gamma_{LV}=1.0$ J/m², a driving energy of $0.30$ eV per GaAs pair, and a lattice constant of $0.565$ nm. A layer along the $\langle111\rangle$ axis has $h=0.565/\sqrt3=0.326$ nm, and a pair occupies $0.138$ nm² of it. The threshold is

$$
\gamma_{SL}+\gamma_{LV}\sin\beta=0.5+0.906=1.41\ {\rm J/m^2},
$$

so the condition is met with a margin of $0.41$ J/m². With these surface energies it would hold up to $\beta=150^\circ$, where $\sin\beta=0.5$. Sliding the whole triple line down by one layer height would cost about $104$ eV.

With $1$ J/m² $=6.24$ eV/nm²,

$$
\lambda=0.5\times6.24\times0.326=1.02\ {\rm eV/nm},\qquad
D=\frac{0.30}{0.138}=2.17\ {\rm eV/nm^2}.
$$

The critical radius is $r^*=0.47$ nm, and the inner barrier is $\pi\times1.02^2/2.17=1.50$ eV, or $20.5\,k_BT$. On the triple line $\Gamma=1.0-0.906=0.094$ J/m², so $q=0.187$ and $\theta=100.8^\circ=1.759$ rad. Then

$$
\phi=\frac{1.759+0.982\times0.187}{\pi}=0.62,
$$

and the barrier is $0.93$ eV, or $12.7\,k_BT$. The reduction is $0.57$ eV.

The inner sites are more numerous. Count one inner site per pair area $a_p$ and one edge site per length $\sqrt{a_p}$, and give all sites the same rate prefactor, which is an assumption. The ratio of the numbers is

$$
\frac{\pi R^2/a_p}{2\pi R/\sqrt{a_p}}=\frac{R}{2\sqrt{a_p}}\approx27 .
$$

The total rate at the triple line is then $e^{7.81}/26.9\approx92$ times the inner rate. Now vary $\gamma_{SV}$ with everything else held fixed, including $\beta$, which for a droplet held at the edge is set by its volume. At $\gamma_{SV}=1.2$ J/m² the barrier ratio is $0.85$, and the triple line supplies only $0.78$ times the inner rate although its barrier is lower. The total rates are equal near $1.19$ J/m², well below the threshold of $1.41$ J/m². These rate figures are first-order values for the isotropic nucleus. The bending energy discussed below lowers them, and for the triangular nucleus below the same count gives equal rates near $1.33$ J/m². To first order in $h$, the inequality thus decides which barrier is lower. Close to the threshold the contact length becomes shorter than a layer height, and this first-order result is no longer reliable for a real step. Whether most layers start at the edge depends also on temperature, wire radius and the size of the margin.

Several neglected effects can be sized for these numbers. The bending of the liquid surface, with a contact length $s=0.92$ nm and a smoothing width $w=h$, adds about $0.04$ eV to the triple-line barrier in the small-slope estimate above. The width is an assumption, and the value depends on it: $w=h/2$ gives $0.07$ eV. For a fully abrupt step, with the triple line held on the vertical end edges of the nucleus wall, the minimal liquid surface costs about $0.15$ eV, or $2\,k_BT$; this is an upper estimate, since the line can relax from those edges. The rate ratio of $92$ is thereby reduced by a factor between about $2$ and $7$. The curvature of the wire edge acts the other way. Replacing the chord by the wire's arc adds an area $s^3/(12R)$ to the nucleus, and since the critical nucleus is stationary against changes of shape, the leading shift is $-Ds^3/(12R)=-0.007$ eV. A mismatch as large as the full pair volume would change the driving energy by $0.026$ eV per pair, equally at both sites. With a rough arsenic content of $1\,\%$ in the droplet, depletion by one nucleus changes it by about $2\times10^{-5}$ eV per pair. A complete layer, about $9100$ pairs, takes some $40\,\%$ of that arsenic and lowers it by about $0.04$ eV per pair if there is no resupply, so a constant $D$ describes the nucleation event and not the spreading of the layer.

The shape of the nucleus matters more. For an equilateral triangle of side $a$ with one side on a straight stretch of edge, $G=(2\lambda+\Lambda)a-\sqrt3Da^2/4$, with the maximum $(2\lambda+\Lambda)^2/(\sqrt3D)$. Inside the liquid $\Lambda$ is replaced by $\lambda$, so the ratio is $[(2+q)/3]^2$. It passes through one at the same threshold, $q=1$. Here it is $0.53$, and the barriers are $1.32$ eV at the edge and $2.48$ eV inside.

Set beside real GaAs wires, these parameters are plausible but rough, and the wall energies under an alloy droplet are the least certain of them. The assumption most plainly broken is that of a smooth, isotropic outline. The critical nuclei contain only about three to eight pairs, depending on site and shape, so a continuous edge energy is an extrapolation, and the change from disc to triangle alone moves the barriers by $0.4$ to $1$ eV. The absolute barriers are therefore estimates. They have not been matched to growth rates: with about $340$ edge sites and a barrier of $12.7\,k_BT$, a prefactor of $10^8$ to $10^{12}$ s$^{-1}$ per site would give $10^5$ to $10^9$ nuclei per second, far above the roughly one layer per second of real growth, so a growing wire needs a lower driving energy, larger wall energies or a much smaller prefactor than this. If the top of the wire ends in an inclined facet instead of a sharp edge, the new wall is not a vertical continuation of the sidewall, and the inequality derived here does not apply as it stands. The numerical output below gives the remaining values.

## Numbers as computed

```
Largest relative error, liquid-area law: 1.6e-07
Largest relative excess, polygon barriers: 2.9e-04
Curved edge, wire radius = 10 nucleus radii, nucleus area fixed:
  lowest edge excess at Lam/lam=0.97: -0.0108 lam*r
  lowest edge excess at Lam/lam=1.03: 0.0029 lam*r
Inputs (rough, gold-catalysed GaAs):
  wire radius 20.0 nm, temperature 850 K
  contact angle 115.0 deg, sine 0.9063
  gamma_SV 1.00, gamma_SL 0.50, gamma_LV 1.00 J/m2
  driving energy 0.30 eV/pair, lattice constant 0.565 nm
1 J/m2 = 6.2415 eV/nm2; kT = 0.07325 eV
Layer height 0.3262 nm; area per pair 0.1382 nm2
Driving energy per layer area: 2.1703 eV/nm2
Threshold for gamma_SV: 1.4063 J/m2
Effective triple-line wall energy Gamma: 0.0937 J/m2
Margin gamma_SV - threshold: -0.4063 J/m2
Edge energies: lam 1.0180, Lam 0.1908 eV/nm
Lam/lam 0.1874; in-plane angle 100.80 deg
Critical radius 0.4691 nm; contact length 0.9215 nm
Pairs in nucleus: inner 5.00, triple line 3.09
Inner barrier: 1.5001 eV = 20.48 kT
Triple-line barrier: 0.9279 eV = 12.67 kT
Barrier ratio 0.6186; reduction 0.5722 eV
Largest contact angle meeting the condition: 150.00 deg
Cost of moving the line down one layer: 103.66 eV
Inner sites / triple-line sites: 26.90
gamma_SV at equal total rates: 1.1886 J/m2
gamma_SV (J/m2), barrier ratio, total rate line/inner:
  0.8  0.3657  1.63e+04
  1.0  0.6186  91.8
  1.2  0.8512  0.784
  1.3  0.9431  0.119
  1.5  condition fails: no lower triple-line barrier
Neglected effects:
  liquid distortion, step width 0.326 nm: 0.0414 eV
  wire curvature, barrier shift: -0.0071 eV
  full-layer area law, relative error: 1.3e-03
  triangular nucleus: inner 2.4812 eV, line 1.3190 eV
  triangular barrier ratio: 0.5316
  Laplace term for a full pair-volume mismatch: 0.0255 eV/pair
  As fraction 0.01, liquid atom volume 0.017 nm3 (rough)
  driving-energy loss by depletion: 1.7e-05 eV/pair
```
